# Tunnelling through oxide stacks with position-dependent mass and discrete lead self-energies: test program

```python
"""Result under test: a link-mass discretization of the BenDaniel-Duke Hamiltonian
    H = -(hbar^2/2) d/dx (1/m(x)) d/dx + V(x)
with self-energies -t exp(i k a) of the discrete leads conserves flux and converges,
with error proportional to a^2, to the analytic rectangular-barrier transmission.
Symbols: a = grid spacing (nm), m = mass / free-electron mass, V and E in eV,
H0 = hbar^2/(2 m0) in eV nm^2, t = H0/(m a^2), T and R = flux transmission, reflection.
A layer is (thickness, mass, V at left edge, V at right edge); a lead is (mass, V).
Material-like parameters are round, rough values for an oxide/nitride tunnel stack.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.special import ai_zeros

H0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
KT = sc.k * 300 / sc.e
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm


def discretize(layers, left, right, a):
    """Node potentials, link masses and link-midpoint potentials."""
    mass, start, end = [], [], []
    for d, m, va, vb in layers:
        n = round(d / a)
        assert abs(n * a - d) < 1e-9, "interfaces must lie on nodes"
        v = np.linspace(va, vb, n + 1)
        mass.extend([m] * n)
        start.extend(v[:-1])
        end.extend(v[1:])
    start, end = np.array(start), np.array(end)
    pot = 0.5 * (np.r_[left[1], end] + np.r_[start, right[1]])
    return pot, np.array(mass), 0.5 * (start + end)


def lead_phase(energy, lead, a):
    """k a of the discrete lead."""
    s2 = (energy - lead[1]) * lead[0] * a**2 / (4 * H0)
    assert 0 < s2 < 1, "lead must propagate"
    return 2 * np.arcsin(np.sqrt(s2))


def scatter(energy, pot, mass, left, right, a, right_phase=None):
    """T, R and flux on every link, in units of the incident flux."""
    t = H0 / (mass * a**2)
    tl, tr = H0 / (left[0] * a**2), H0 / (right[0] * a**2)
    pl = lead_phase(energy, left, a)
    pr = lead_phase(energy, right, a) if right_phase is None else right_phase
    band = np.zeros((3, len(pot)), complex)
    band[0, 1:] = t
    band[2, :-1] = t
    band[1] = energy - (pot + np.r_[tl, t] + np.r_[t, tr])
    band[1, 0] += tl * np.exp(1j * pl)
    band[1, -1] += tr * np.exp(1j * pr)
    gamma_l, gamma_r = 2 * tl * np.sin(pl), 2 * tr * np.sin(pr)
    source = np.zeros(len(pot), complex)
    source[0] = 1j * gamma_l
    psi = solve_banded((1, 1), band, source)
    flux = 2 * t * np.imag(np.conj(psi[:-1]) * psi[1:]) / gamma_l
    return gamma_r / gamma_l * abs(psi[-1])**2, abs(psi[0] - 1)**2, flux


def transmission(energy, layers, left, right, a):
    pot, mass, _ = discretize(layers, left, right, a)
    return scatter(energy, pot, mass, left, right, a)[0]


def continuum_ode(energy, layers, left, right):
    """Integrate psi and psi'/m from the outgoing wave back to the emitter."""
    kl = np.sqrt((energy - left[1]) * left[0] / H0)
    kr = np.sqrt((energy - right[1]) * right[0] / H0)
    y = np.array([1.0, 1j * kr / right[0]], complex)
    for d, m, va, vb in reversed(layers):
        def slope(s, y, d=d, m=m, va=va, vb=vb):
            v = vb + (va - vb) * s / d
            return np.array([-m * y[1], -(v - energy) / H0 * y[0]])
        y = solve_ivp(slope, (0, d), y, method="DOP853",
                      rtol=1e-11, atol=1e-12).y[:, -1]
    incident = 0.5 * (y[0] + left[0] * y[1] / (1j * kl))
    return (kr / right[0]) / (kl / left[0]) / abs(incident)**2


def node_mass_scatter(energy, layers, left, right, a):
    """Faulty operator -(hbar^2/2m(x)) d^2/dx^2 + V, with physical lead fluxes."""
    pot, mass, _ = discretize(layers, left, right, a)
    node_mass = 0.5 * (np.r_[left[0], mass] + np.r_[mass, right[0]])
    t = H0 / (node_mass * a**2)
    pl, pr = lead_phase(energy, left, a), lead_phase(energy, right, a)
    mat = (np.diag(energy - pot - 2 * t).astype(complex)
           + np.diag(t[:-1], 1) + np.diag(t[1:], -1))
    mat[0, 0] += t[0] * np.exp(1j * pl)
    mat[-1, -1] += t[-1] * np.exp(1j * pr)
    source = np.zeros(len(pot), complex)
    source[0] = 2j * t[0] * np.sin(pl)
    psi = np.linalg.solve(mat, source)
    ratio = np.sin(pr) / right[0] / (np.sin(pl) / left[0])
    return ratio * abs(psi[-1])**2, abs(psi[0] - 1)**2


# ---------- rectangular barrier: inputs and analytic quantities ----------
E, PHI, D, M_OX, M_EM = 0.1, 3.0, 2.0, 0.5, 0.9
emitter = (M_EM, 0.0)
barrier = [(D, M_OX, PHI, PHI)]
k = np.sqrt(E * M_EM / H0)
kappa = np.sqrt((PHI - E) * M_OX / H0)
r = kappa * M_EM / (k * M_OX)


def barrier_formula(ratio, decay):
    return 1 / (1 + 0.25 * (ratio + 1 / ratio)**2 * np.sinh(decay * D)**2)


T_exact = barrier_formula(r, kappa)
S = 1 / T_exact - 1
C = S / (1 + S) * (kappa**3 * D / np.tanh(kappa * D) / 12
                   - (r**2 - 1) / (r**2 + 1) * (kappa**2 + k**2) / 4)
assert abs(continuum_ode(E, barrier, emitter, emitter) / T_exact - 1) < 1e-6
print(f"hbar^2/(2 m0) = {H0:.6f} eV nm^2")
print(f"barrier: height {PHI} eV, width {D} nm, mass {M_OX}; lead mass {M_EM}")
print(f"energy = {E} eV; k = {k:.4f} /nm; kappa = {kappa:.4f} /nm; r = {r:.4f}")
print(f"analytic barrier T = {T_exact:.6e}")

# ---------- lead self-energy from elimination of a long damped chain ----------
a0, eta = 0.05, 1e-3
t0 = H0 / (M_EM * a0**2)
g = 0j
for _ in range(40000):
    g = 1 / (E + 1j * eta - 2 * t0 - t0**2 * g)
sigma = -t0 * np.exp(1j * lead_phase(E, emitter, a0))
sigma_error = abs(t0**2 * g / sigma - 1)
assert sigma_error < 2e-3      # finite damping eta shifts the chain result
print(f"lead at a = {a0} nm: t = {t0:.4f} eV, k a = {lead_phase(E, emitter, a0):.5f}")
print(f"self-energy = {sigma.real:.4f} {sigma.imag:+.4f} i eV")
print(f"relative difference from damped chain (eta = {eta} eV) = {sigma_error:.1e}")

# ---------- convergence and discrete closed form ----------
spacings = [0.1, 0.05, 0.025, 0.0125, 0.00625]
errors = []
for a in spacings:
    value = transmission(E, barrier, emitter, emitter, a)
    kappa_a = 2 / a * np.arcsinh(kappa * a / 2)
    r_a = r * np.sqrt((1 + (kappa * a)**2 / 4) / (1 - (k * a)**2 / 4))
    assert abs(value / barrier_formula(r_a, kappa_a) - 1) < 1e-8
    errors.append(value / T_exact - 1)
    print(f"a = {a:.5f} nm: T = {value:.6e}, relative error = {errors[-1]:.3e}")
order = np.log2(errors[-2] / errors[-1])
C_measured = errors[-1] / spacings[-1]**2
assert abs(order - 2) < 0.03
assert abs(C_measured / C - 1) < 0.01
print(f"observed order (last pair) = {order:.4f}")
print(f"error coefficient C: formula {C:.3f}, measured {C_measured:.3f} /nm^2")

# Full barrier height on both interface nodes spoils the second order.
bad = []
for a in (0.00625, 0.003125):
    pot, mass, _ = discretize(barrier, emitter, emitter, a)
    pot[0] = pot[-1] = PHI
    bad.append(scatter(E, pot, mass, emitter, emitter, a)[0] / T_exact - 1)
bad_order = np.log2(bad[0] / bad[1])
assert 0.9 < bad_order < 1.1
print(f"order with full height on interface nodes = {bad_order:.3f}")
print(f"its relative error at a = 0.00625 nm = {bad[0]:.3e}")

# ---------- leads: no reflection, no dependence on the cut ----------
a, E_free = 0.1, 1.0
wire = [(1.0, M_EM, 0.0, 0.0)]
pot, mass, _ = discretize(wire, emitter, emitter, a)
R_grid = scatter(E_free, pot, mass, emitter, emitter, a)[1]
R_cont = scatter(E_free, pot, mass, emitter, emitter, a,
                 np.sqrt(E_free * M_EM / H0) * a)[1]
assert R_grid < 1e-20 and R_cont > 1e-6
padded = wire + barrier + wire
pad_shift = abs(transmission(E, padded, emitter, emitter, 0.025)
                / transmission(E, barrier, emitter, emitter, 0.025) - 1)
assert pad_shift < 1e-8
print(f"uniform wire, E = {E_free} eV, a = {a} nm: R = {R_grid:.1e} with grid k")
print(f"same wire, continuum k in right self-energy: R = {R_cont:.2e}")
print(f"relative T shift when 1 nm of each lead joins the device = {pad_shift:.1e}")

# ---------- flux conservation ----------
a, E_over = 0.0125, 3.5
thin, collector = [(1.0, M_OX, PHI, PHI)], (0.4, -1.0)
pot, mass, _ = discretize(thin, emitter, collector, a)
T1, R1, J1 = scatter(E_over, pot, mass, emitter, collector, a)
assert np.max(abs(J1 - T1)) < 1e-10 and abs(T1 + R1 - 1) < 1e-10
assert abs(T1 / continuum_ode(E_over, thin, emitter, collector) - 1) < 5e-3
T_bad, R_bad = node_mass_scatter(E_over, thin, emitter, collector, a)
assert abs(T_bad + R_bad - 1) > 0.05
pot, mass, _ = discretize(barrier, emitter, emitter, a)
T2, R2, J2 = scatter(E, pot, mass, emitter, emitter, a)
assert np.max(abs(J2 - T2)) < 1e-11 and abs(T2 + R2 - 1) < 1e-10
print(f"flux test: 1 nm barrier, E = {E_over} eV, right lead mass 0.4, V = -1 eV")
print(f"T = {T1:.6f}, R = {R1:.6f}, |R+T-1| = {abs(T1 + R1 - 1):.1e}")
print(f"largest link-flux deviation from T = {np.max(abs(J1 - T1)):.1e} of incident")
print(f"node-mass operator: T = {T_bad:.4f}, R = {R_bad:.4f}, R+T = {T_bad + R_bad:.4f}")
print(f"2 nm barrier: link-flux deviation = {np.max(abs(J2 - T2)):.1e} of incident,")
print(f"  which is {np.max(abs(J2 - T2)) / T2:.1e} of the transmitted flux")

# ---------- biased oxide / nitride / oxide stack ----------
F_OX, EPS_OX, EPS_N, EPS_EM = 0.8, 4.0, 8.0, 12.0     # field in V/nm
PHI_N, M_N = 2.0, 0.4
F_N = F_OX * EPS_OX / EPS_N
stack, drop = [], 0.0
for d, m, phi, field in [(1.5, M_OX, PHI, F_OX), (2.0, M_N, PHI_N, F_N),
                         (2.5, M_OX, PHI, F_OX)]:
    stack.append((d, m, phi - drop, phi - drop - field * d))
    drop += field * d
trap = (M_N, PHI_N - drop)
T_ref = continuum_ode(E, stack, emitter, trap)
print(f"stack 1.5/2.0/2.5 nm: oxide {PHI} eV, {M_OX}; nitride {PHI_N} eV, {M_N}")
print(f"fields: oxide {10 * F_OX:.1f}, nitride {10 * F_N:.1f} MV/cm; drop {drop:.2f} V")
print(f"permittivities {EPS_OX}, {EPS_N}; trap-layer band edge = {trap[1]:.2f} eV")
values = []
for a in (0.025, 0.0125, 0.00625):
    values.append(transmission(E, stack, emitter, trap, a))
    print(f"a = {a:.5f} nm: stack T = {values[-1]:.6e}, "
          f"error = {values[-1] / T_ref - 1:.2e}")
stack_order = np.log2((values[1] / T_ref - 1) / (values[2] / T_ref - 1))
T_rich = (4 * values[2] - values[1]) / 3
assert abs(stack_order - 2) < 0.1
assert abs(T_rich / T_ref - 1) < 1e-4
print(f"continuum integration: stack T = {T_ref:.6e}; order = {stack_order:.3f}")
print(f"Richardson T = {T_rich:.6e}, relative error = {T_rich / T_ref - 1:.1e}")
eot = drop / F_OX
single = [(eot, M_OX, PHI, PHI - drop)]
T_single = continuum_ode(E, single, emitter, trap)
print(f"single oxide, {eot:.2f} nm, same drop: T = {T_single:.4e}; "
      f"stack/single = {T_ref / T_single:.3f}")

# ---------- sizes of neglected effects, each as T(with)/T(base) ----------
a = 0.0125
base = values[1]
hot = transmission(E + KT, stack, emitter, trap, a) / base
M_PLANE = 0.2


def plane_shift(m):
    return KT * (M_PLANE / m - 1)


moving = [(d, m, va + plane_shift(m), vb + plane_shift(m)) for d, m, va, vb in stack]
plane = transmission(E, moving, emitter, (M_N, trap[1] + plane_shift(M_N)), a) / base
valley = transmission(E, stack, (0.2, 0.0), trap, a) / base
F_EM = F_OX * EPS_OX / EPS_EM
level = -ai_zeros(1)[0][0] * (H0 / M_EM)**(1 / 3) * F_EM**(2 / 3)
quantized = transmission(level, stack, emitter, trap, a) / base

pot, mass, mid = discretize(stack, emitter, trap, a)
x = np.arange(len(pot)) * a
x[0] = a / 10
EPS_FAST = 2.0
image = (EPS_EM - EPS_FAST) / (EPS_EM + EPS_FAST) * COULOMB / (4 * EPS_FAST * x)
lowered = np.where(pot > 0, np.maximum(pot - image, 0), pot)
image_ratio = scatter(E, lowered, mass, emitter, trap, a)[0] / base
gap = np.where(mass == M_OX, 9.0, 5.0)
two_band = mass * (1 - np.maximum(mid - E, 0) / gap)
franz = scatter(E, pot, two_band, emitter, trap, a)[0] / base
longer = stack + [(5.0, M_N, trap[1], trap[1] - 5.0 * F_N)]
trap_field = transmission(E, longer, emitter, (M_N, trap[1] - 5.0 * F_N), a) / base
BREAKDOWN = 10.0

print(f"effects as T ratios at a = {a} nm; kT at 300 K = {KT:.5f} eV")
print(f"energy raised by kT: {hot:.3f}")
print(f"in-plane energy kT, in-plane mass {M_PLANE}: {plane:.3f}")
print(f"emitter valley with normal mass 0.2: {valley:.3f}")
print(f"emitter field {10 * F_EM:.2f} MV/cm: triangular-well level {level:.3f} eV")
print(f"injection at that level instead of {E} eV: {quantized:.3f}")
print(f"emitter image force, fast permittivity {EPS_FAST}: {image_ratio:.3f}")
print(f"two-band dispersion, gaps 9 and 5 eV, same edge masses: {franz:.3f}")
print(f"5 nm of trap layer at {10 * F_N:.1f} MV/cm: {trap_field:.3f}")
print(f"oxide field / rough breakdown field of {BREAKDOWN:.0f} MV/cm = "
      f"{10 * F_OX / BREAKDOWN:.2f}")
print("PASS")
```

Printed output:

```
hbar^2/(2 m0) = 0.038100 eV nm^2
barrier: height 3.0 eV, width 2.0 nm, mass 0.5; lead mass 0.9
energy = 0.1 eV; k = 1.5370 /nm; kappa = 6.1691 /nm; r = 7.2250
analytic barrier T = 5.664023e-12
lead at a = 0.05 nm: t = 16.9333 eV, k a = 0.07687
self-energy = -16.8833 -1.3003 i eV
relative difference from damped chain (eta = 0.001 eV) = 3.8e-04
a = 0.10000 nm: T = 7.510035e-12, relative error = 3.259e-01
a = 0.05000 nm: T = 6.091358e-12, relative error = 7.545e-02
a = 0.02500 nm: T = 5.768798e-12, relative error = 1.850e-02
a = 0.01250 nm: T = 5.690090e-12, relative error = 4.602e-03
a = 0.00625 nm: T = 5.670532e-12, relative error = 1.149e-03
observed order (last pair) = 2.0018
error coefficient C: formula 29.405, measured 29.417 /nm^2
order with full height on interface nodes = 0.955
its relative error at a = 0.00625 nm = -7.353e-02
uniform wire, E = 1.0 eV, a = 0.1 nm: R = 2.0e-31 with grid k
same wire, continuum k in right self-energy: R = 2.74e-05
relative T shift when 1 nm of each lead joins the device = 8.9e-14
flux test: 1 nm barrier, E = 3.5 eV, right lead mass 0.4, V = -1 eV
T = 0.710606, R = 0.289394, |R+T-1| = 1.8e-15
largest link-flux deviation from T = 1.5e-14 of incident
node-mass operator: T = 1.4216, R = 0.3682, R+T = 1.7898
2 nm barrier: link-flux deviation = 1.7e-16 of incident,
  which is 3.1e-05 of the transmitted flux
stack 1.5/2.0/2.5 nm: oxide 3.0 eV, 0.5; nitride 2.0 eV, 0.4
fields: oxide 8.0, nitride 4.0 MV/cm; drop 4.00 V
permittivities 4.0, 8.0; trap-layer band edge = -2.00 eV
a = 0.02500 nm: stack T = 1.738595e-13, error = 1.08e-02
a = 0.01250 nm: stack T = 1.724617e-13, error = 2.70e-03
a = 0.00625 nm: stack T = 1.721135e-13, error = 6.74e-04
continuum integration: stack T = 1.719976e-13; order = 2.001
Richardson T = 1.719975e-13, relative error = -6.3e-07
single oxide, 5.00 nm, same drop: T = 4.6246e-14; stack/single = 3.719
effects as T ratios at a = 0.0125 nm; kT at 300 K = 0.02585 eV
energy raised by kT: 2.017
in-plane energy kT, in-plane mass 0.2: 1.377
emitter valley with normal mass 0.2: 1.988
emitter field 2.67 MV/cm: triangular-well level 0.338 eV
injection at that level instead of 0.1 eV: 2603.899
emitter image force, fast permittivity 2.0: 16.881
two-band dispersion, gaps 9 and 5 eV, same edge masses: 12.034
5 nm of trap layer at 4.0 MV/cm: 0.995
oxide field / rough breakdown field of 10 MV/cm = 0.80
PASS
```
